Dear colleague,

To turn the band positions of a Jahn–Teller-active trimer such as Na$_3$ into parameters of its potential surfaces, you need the vertical energy between the two sheets of one E state and the vertical energies from that state to a second E state. I derive both below, together with the polarisation rules that decide which transitions carry intensity and a sum rule that connects the vertical energies with the quantised spectrum.

## Premises

1. Three identical nuclei have an equilateral reference geometry of symmetry $D_{3h}$, lying in the $xy$ plane with $x$ along a twofold axis. The model contains the degenerate $e'$ vibration, whose coordinates $Q_x=\rho\cos\phi$ and $Q_y=\rho\sin\phi$ transform like $x$ and $y$. They are lengths, normalised so that the kinetic energy is $T=\tfrac12M(\dot Q_x^2+\dot Q_y^2)$, with $M$ the mass of one atom. The breathing coordinate is frozen, and overall rotation and spin are omitted.

2. The initial electronic state, state 1, has symmetry E′ and a real basis transforming like $(x,y)$. State 2 is either E′, with the same convention, or E″, with a real basis transforming like $(xz,yz)$. The bases are diabatic, meaning that the nuclear kinetic energy does not act on them. The vibration couples neither state to the other or to a third.

3. The potential of each state consists of an elastic term $\tfrac12K\rho^2$, with the same $K>0$ for both, and a coupling linear in the coordinates. At $\rho=0$, state 1 has energy zero and state 2 has energy $E_0$, which is large enough for all transitions from 1 to 2 to be absorptions.

4. The dipole matrices in the diabatic bases do not depend on the coordinates (the Condon premise). The strength of a transition is its squared dipole matrix element, summed over the molecular axes.

5. A vertical transition takes place at fixed $Q_x$ and $Q_y$. Its energy is the difference between two adiabatic potentials at that geometry.

## The coupling matrix

Within one E state the potential is a real symmetric $2\times2$ matrix, hence a combination of the unit matrix $\mathbf 1$ and

$$\sigma_z=\begin{pmatrix}1&0\\0&-1\end{pmatrix},\qquad \sigma_x=\begin{pmatrix}0&1\\1&0\end{pmatrix}.$$

The unit matrix is totally symmetric and no linear combination of $Q_x$ and $Q_y$ is, so the linear coupling is built from $\sigma_z$ and $\sigma_x$. This pair spans the representation E′. Since E′⊗E′ contains the totally symmetric representation once, there is one invariant up to a factor. It is

$$S=Q_x\sigma_z-Q_y\sigma_x=\rho\begin{pmatrix}\cos\phi&-\sin\phi\\-\sin\phi&-\cos\phi\end{pmatrix}.\tag{1}$$

To verify this, let $R$ be the matrix of a rotation through $\theta$. Multiplication gives

$$R\sigma_zR^{\mathsf T}=\sigma_z\cos2\theta+\sigma_x\sin2\theta,\qquad R\sigma_xR^{\mathsf T}=\sigma_x\cos2\theta-\sigma_z\sin2\theta,$$

so that $RS(\phi)R^{\mathsf T}=S(\phi-2\theta)$. For $\theta=2\pi/3$ this equals $S(\phi+2\pi/3)$, the matrix at the rotated geometry. The reflection $y\to-y$ is represented by $\sigma_z$, and $\sigma_zS(\phi)\sigma_z=S(-\phi)$ is the matrix at the reflected geometry. Reflection in the molecular plane multiplies both basis functions by the same sign and leaves $S$ unchanged. These three operations generate $D_{3h}$, so $S$ is invariant.

The potential matrices are therefore

$$U_1=\tfrac12K\rho^2\,\mathbf 1+V_1S,\qquad U_2=\left(E_0+\tfrac12K\rho^2\right)\mathbf 1+V_2S.\tag{2}$$

Reversing both coordinates changes the signs of $V_1$ and $V_2$ together. I take $V_1\neq0$ and use this freedom to make $V_1>0$. The ratio $r=V_2/V_1$ is unaffected by the reversal, and with the bases of premise 2 it can have either sign.

## The sheets and the trough

Equation (1) gives $S^2=\rho^2\mathbf 1$ and $\operatorname{tr}S=0$, so the eigenvalues of $S$ are $\pm\rho$. The angle-difference formulas confirm that $Su_\pm=\pm\rho\,u_\pm$ for

$$u_+=\begin{pmatrix}\cos(\phi/2)\\-\sin(\phi/2)\end{pmatrix},\qquad u_-=\begin{pmatrix}\sin(\phi/2)\\\cos(\phi/2)\end{pmatrix}.\tag{3}$$

These vectors diagonalise both matrices in (2), and the adiabatic potentials are

$$U_{1\pm}=\tfrac12K\rho^2\pm V_1\rho,\qquad U_{2\pm}=E_0+\tfrac12K\rho^2\pm V_2\rho.\tag{4}$$

The label $\pm$ refers to the eigenvector. Thus $U_{2+}$ is the upper sheet of state 2 when $r>0$ and the lower sheet when $r<0$. For nonzero coupling each pair of sheets meets in a conical intersection at $\rho=0$, and $E_0$ is the energy between the two intersections.

The lower sheet of state 1 is stationary where $dU_{1-}/d\rho=K\rho-V_1=0$, and its second derivative $K$ is positive. Because (4) does not contain $\phi$, the minimum is a circular trough. Its radius and its depth below the intersection, the Jahn–Teller energy, are

$$\rho_0=\frac{V_1}{K},\qquad E_{\rm JT}=-U_{1-}(\rho_0)=\frac{V_1^2}{K}-\frac{V_1^2}{2K}=\frac{V_1^2}{2K}.\tag{5}$$

On the trough the three terms that occur in (4) are consequently

$$\tfrac12K\rho_0^2=E_{\rm JT},\qquad V_1\rho_0=2E_{\rm JT},\qquad V_2\rho_0=2rE_{\rm JT}.\tag{6}$$

## The vertical energies

Subtract $U_{1-}$ from the other three potentials at the same geometry. The elastic term cancels, within state 1 identically and between the states because their force constants are equal:

$$U_{1+}-U_{1-}=2V_1\rho,\qquad U_{2\pm}-U_{1-}=E_0+(V_1\pm V_2)\rho.\tag{7}$$

Setting $\rho=\rho_0$ and using (6), we obtain the intersheet energy and the two E to E energies:

$$\boxed{\Delta_{\rm IS}=4E_{\rm JT},\qquad \Delta_\pm=E_0+2E_{\rm JT}\left(1\pm\frac{V_2}{V_1}\right).}\tag{8}$$

The factor 4 arises because the transition starts at $-E_{\rm JT}$ and ends on the upper sheet at $E_{\rm JT}+2E_{\rm JT}=3E_{\rm JT}$. The midpoint of $\Delta_+$ and $\Delta_-$ lies $2E_{\rm JT}$ above $E_0$. One half of this shift is the stabilisation of the initial state, and the other half is the elastic energy of the final state at $\rho_0$.

The separation of the two energies is $4|r|E_{\rm JT}$. Applying (5) to state 2 gives a trough of depth $E_{\rm JT}^{(2)}=r^2E_{\rm JT}$, so the separation can also be written $4\sqrt{E_{\rm JT}E_{\rm JT}^{(2)}}$. Both couplings enter because state 1 sets the distortion at which the splitting of state 2 is sampled.

If you know the three energies, call the higher and lower E to E values $\Delta_{\rm hi}$ and $\Delta_{\rm lo}$. Their difference and their sum then invert (8):

$$E_{\rm JT}=\frac{\Delta_{\rm IS}}{4},\qquad |r|=\frac{\Delta_{\rm hi}-\Delta_{\rm lo}}{\Delta_{\rm IS}},\qquad E_0=\frac{\Delta_{\rm hi}+\Delta_{\rm lo}-\Delta_{\rm IS}}{2}.\tag{9}$$

The sign of $r$ is left undetermined, since reversing it exchanges $\Delta_+$ and $\Delta_-$.

## Which transitions carry intensity

**E′ to E′.** The product E′⊗E′ = A₁′ + A₂′ + E′ contains the representation E′ of $(x,y)$ once and does not contain the representation A₂″ of $z$. The transition is polarised in the molecular plane. An in-plane electric field transforms like $(Q_x,Q_y)$, so the dipole matrices have the form found in (1):

$$D_x=d\,\sigma_z,\qquad D_y=-d\,\sigma_x,$$

with one real constant $d$. Between the vectors (3), the $x$ and $y$ components are

$$u_-^{\mathsf T}\mathbf D\,u_-=d\,(-\cos\phi,\,-\sin\phi),\qquad u_+^{\mathsf T}\mathbf D\,u_-=d\,(\sin\phi,\,-\cos\phi).\tag{10}$$

These two transition dipoles are perpendicular, and each has squared length $d^2$ at every $\phi$. For nonzero $d$ and $V_2$ you therefore have two bands of equal strength, with vertical energies $\Delta_+$ and $\Delta_-$.

**Intersheet.** The dipole matrices within state 1 have the same form, with another constant $d_1$. The second element in (10) then gives the intersheet transition an in-plane polarisation and the strength $d_1^2$.

**E′ to E″.** The product E′⊗E″ = A₁″ + A₂″ + E″ contains A₂″ once and does not contain E′, so this transition is polarised along $z$. The basis $(xz,yz)$ transforms like $z$ times the basis $(x,y)$, which makes $D_z=d_z\mathbf 1$. Orthonormality of (3) gives

$$u_-^{\mathsf T}D_zu_-=d_z,\qquad u_+^{\mathsf T}D_zu_-=0.\tag{11}$$

Here a single vertical transition carries the strength, the one at $\Delta_-=E_0+2E_{\rm JT}(1-r)$. It ends on the lower sheet of state 2 if $r>0$ and on the upper sheet if $r<0$.

The strengths are independent of geometry, and the gaps (7) are linear in $\rho$. If the starting geometries are spread over the lower sheet with standard deviation $\delta\rho$, the distributions of vertical energies thus have standard deviations $2V_1\delta\rho$ for the intersheet band and $|V_1\pm V_2|\,\delta\rho$ for the E to E bands.

## The centre of gravity with moving nuclei

Now drop premise 5 and keep the nuclear kinetic energy as an operator. With $H_0=T+\tfrac12K\rho^2$, the two Hamiltonians are $H_1=H_0+V_1S$ and $H_2=H_0+E_0+V_2S$. Let the molecule start in a normalised eigenstate $\Psi$ of $H_1$ with energy $\varepsilon$, and let $f$ label the eigenstates of $H_2$, with energies $\varepsilon_f$. By completeness of these states, the strength-weighted mean transition energy is

$$\bar\Delta=\frac{\sum_{f,\alpha}(\varepsilon_f-\varepsilon)\,|\langle f|D_\alpha|\Psi\rangle|^2}{\sum_{f,\alpha}|\langle f|D_\alpha|\Psi\rangle|^2}=\frac{\sum_\alpha\langle D_\alpha(H_2-\varepsilon)D_\alpha\rangle}{\sum_\alpha\langle D_\alpha^2\rangle},$$

where $\alpha$ runs over the axes and the averages on the right are taken in $\Psi$.

Each $D_\alpha$ commutes with $H_0$ by premise 4, and its square is a multiple of the unit matrix. Since $\varepsilon=\langle H_0\rangle+V_1\langle S\rangle$, the terms in $H_0$ cancel. For $z$ polarisation there remains $E_0+(V_2-V_1)\langle S\rangle$. For in-plane polarisation, $\sigma_zS\sigma_z+\sigma_xS\sigma_x=0$ removes the term in $V_2$ and leaves $E_0-V_1\langle S\rangle$. With $\eta=-\langle S\rangle/\rho_0$ and (6),

$$\bar\Delta_{xy}=E_0+2\eta E_{\rm JT},\qquad \bar\Delta_z=E_0+2\eta E_{\rm JT}(1-r).\tag{12}$$

On the trough $S$ has the eigenvalue $-\rho_0$, which corresponds to $\eta=1$. Equations (12) then reduce to the midpoint of $\Delta_\pm$ and to $\Delta_-$, in agreement with (10) and (11).

To compute $\eta$, put $\omega=\sqrt{K/M}$ and $\ell=\sqrt{\hbar/M\omega}$, and write $Q_x+iQ_y=\ell(a^\dagger+b)$, where $a$ and $b$ annihilate the two circular oscillator quanta. The electronic vectors $e_\pm=(1,\pm i)^{\mathsf T}/\sqrt2$ obey $Se_\mp=(Q_x\pm iQ_y)e_\pm$. Hence $H_1$ closes on the chain of states $|m,m\rangle e_-$ and $|m+1,m\rangle e_+$, where the kets give the two occupation numbers and $m=0,1,2,\dots$ Numbering these states $n=2m$ and $n=2m+1$ gives a symmetric tridiagonal matrix,

$$\frac{(H_1)_{nn}}{\hbar\omega}=n+1,\qquad \frac{(H_1)_{n,n+1}}{\hbar\omega}=k\sqrt{\lfloor n/2\rfloor+1},\qquad k=\frac{V_1\ell}{\hbar\omega}=\sqrt{\frac{2E_{\rm JT}}{\hbar\omega}}.\tag{13}$$

The Hellmann–Feynman theorem gives $\langle S\rangle=\partial\varepsilon/\partial V_1$. Because $\rho_0=k\ell$, it follows that

$$\eta=-\frac1k\,\frac{\partial(\varepsilon/\hbar\omega)}{\partial k}.\tag{14}$$

## A numerical illustration for Na₃

Take a model of Na$_3$ with an initial E′ state, an excited E state and the given atomic mass $M$ = 22.99 amu. I assume the round parameters $K$ = 0.8 eV/Å², $V_1$ = 0.32 eV/Å, $V_2$ = 0.2 eV/Å and $E_0$ = 2 eV, so the results below belong to this model.

Equation (5) gives $\rho_0$ = 0.400 Å and $E_{\rm JT}$ = 64 meV. The coupling ratio is $r$ = 0.625, and the trough of the excited state is 25 meV deep. Equations (8), (10) and (11) give the following transitions from the trough of state 1.

| Final sheet | Vertical energy (eV) | Strength if state 2 is E′ | Strength if state 2 is E″ |
|---|---|---|---|
| State 1, upper | 0.256 | $d_1^2$ | $d_1^2$ |
| State 2, lower | 2.048 | $d^2$ | $d_z^2$ |
| State 2, upper | 2.208 | $d^2$ | 0 |

For an E′ excited state the two vertical energies are 160 meV apart and centred on 2.128 eV. A spread in $\rho$ makes the upper band 4.33 times as wide as the lower one. For an E″ excited state the allowed vertical transition lies at 2.048 eV, and it would move to 2.208 eV if $V_2$ had the opposite sign.

The vibrational quantum is $\hbar\omega$ = 12.1 meV, so $k$ = 3.26. I take the lowest level of the chain (13) as the initial state. Diagonalising with 40 chain states and applying (14) gives $\eta$ = 1.0032, and 30 states give the same value to one part in $10^6$. By (12), the centre of gravity of the in-plane spectrum then lies 0.41 meV above the midpoint of the two vertical energies, and that of the $z$-polarised spectrum lies 0.15 meV above $\Delta_-$.